# Tilt of silicon-hydrogen bonds from an internal-reflection dichroic ratio: a program that tests the result

```python
"""
Tilt of Si-H bonds from the internal-reflection dichroic ratio.

Result under test, for random azimuth and a single tilt t from the normal z,
with each transition moment assumed to lie along its bond:
    R = A_p/A_s = Ix/Iy + 2 (Iz/Iy) cot(t)^2
    tan(t)^2 = 2 Iz / (R Iy - Ix)
    R_iso = (Ix + Iz)/Iy   (random orientation, or cos(t)^2 = 1/3)
Ix, Iy, Iz: squared field amplitudes inside the layer per unit squared
incident amplitude; xz is the plane of incidence; p light has Ix and Iz,
s light has Iy. A_p, A_s: absorbances. Angles are in radians internally.
"""
import numpy as np
from scipy.optimize import brentq

deg = np.degrees
rad = np.radians


# ---------- derived formulas ----------
def ratio_formula(tilt, I):
    return I[0] / I[1] + 2 * I[2] / I[1] / np.tan(tilt) ** 2


def tilt_formula(R, I):
    assert R * I[1] > I[0], "ratio below the in-plane limit"
    return np.arctan(np.sqrt(2 * I[2] / (R * I[1] - I[0])))


def iso_formula(I):
    return (I[0] + I[2]) / I[1]


# ---------- explicit sums over bond directions ----------
def bond_dyad(tilt, azimuths):
    u = np.array([np.sin(tilt) * np.cos(azimuths),
                  np.sin(tilt) * np.sin(azimuths),
                  np.cos(tilt) * np.ones_like(azimuths)])
    return u @ u.T / len(azimuths)


def ratio_from_dyad(M, I, phase=0.4):
    Ep = np.array([np.sqrt(I[0]), 0, np.sqrt(I[2]) * np.exp(1j * phase)])
    Es = np.array([0, np.sqrt(I[1]), 0])
    return (Ep.conj() @ M @ Ep).real / (Es @ M @ Es)


def ring(n):
    return 0.3 + 2 * np.pi * np.arange(n) / n


# ---------- fields from the boundary conditions ----------
def surface_fields(n_si, angle, eps_layer):
    s = n_si * np.sin(angle)
    kz_si = n_si * np.cos(angle)
    kz_air = np.sqrt(complex(1 - s ** 2))
    # p light: unknown reflected and transmitted H; match Ex and Hy
    mat = np.array([[np.cos(angle) / n_si, kz_air], [-1, 1]])
    h_ref, h_air = np.linalg.solve(mat, np.array([np.cos(angle), n_si]))
    Ex, Ez = kz_air * h_air, -s * h_air / eps_layer
    # s light: unknown reflected and transmitted E; match Ey and Hx
    mat = np.array([[-1, 1], [kz_si, kz_air]])
    e_ref, Ey = np.linalg.solve(mat, np.array([1, kz_si]))
    return np.array([abs(Ex) ** 2, abs(Ey) ** 2, abs(Ez) ** 2])


# ---------- reflection loss of a real absorbing uniaxial film ----------
def film_losses(tilt, strength, n_si, angle, eps_layer, k0d):
    ex = eps_layer + 0.5j * strength * np.sin(tilt) ** 2
    ez = eps_layer + 1j * strength * np.cos(tilt) ** 2
    s2 = (n_si * np.sin(angle)) ** 2
    k1, k3 = n_si * np.cos(angle), np.sqrt(complex(1 - s2))
    ks, kp = np.sqrt(ex - s2), np.sqrt(ex * (1 - s2 / ez))

    def loss(q1, q2, q3, kz):
        r12, r23 = (q1 - q2) / (q1 + q2), (q2 - q3) / (q2 + q3)
        turn = np.exp(2j * kz * k0d)
        return 1 - abs((r12 + r23 * turn) / (1 + r12 * r23 * turn)) ** 2

    return (loss(k1 / n_si ** 2, kp / ex, k3, kp), loss(k1, ks, k3, ks))


# ---------- inputs of the example ----------
n_si, angle, eps_layer = 3.42, rad(45.0), 1.5
wavenumber, thickness = 2080.0, 0.15            # cm^-1, nm
I = np.array([1.98, 2.19, 1.06])                # supplied intensities
R_meas, R_err = 3.0, 0.1
wavelength = 1e7 / wavenumber                   # nm
k0d = 2 * np.pi * thickness / wavelength

# ---------- tests: averaging and inversion ----------
for t in rad(np.array([12.0, 35.0, 54.0, 80.0])):
    for n in (3, 4, 360):
        assert np.isclose(ratio_from_dyad(bond_dyad(t, ring(n)), I),
                          ratio_formula(t, I), rtol=1e-10)
    two = ratio_from_dyad(bond_dyad(t, ring(2)), I)
    assert abs(two / ratio_formula(t, I) - 1) > 0.05


def tilt_by_search(R):
    return brentq(lambda t: ratio_from_dyad(bond_dyad(t, ring(360)), I) - R,
                  rad(1), rad(89.9), xtol=1e-13)


tilt = tilt_formula(R_meas, I)
assert abs(tilt - tilt_by_search(R_meas)) < 1e-9
scan = [ratio_from_dyad(bond_dyad(t, ring(12)), I)
        for t in np.linspace(0.02, np.pi / 2, 300)]
assert np.all(np.diff(scan) < 0) and np.isclose(scan[-1], I[0] / I[1])

# ---------- tests: random orientation and the magic tilt ----------
nodes, weights = np.polynomial.legendre.leggauss(12)
M_random = sum(w / 2 * bond_dyad(np.arccos(c), ring(24))
               for c, w in zip(nodes, weights))
R_iso = iso_formula(I)
assert np.isclose(ratio_from_dyad(M_random, I), R_iso, rtol=1e-10)
magic = tilt_by_search(R_iso)
assert np.isclose(np.cos(magic) ** 2, 1 / 3, atol=1e-9)
assert np.allclose(bond_dyad(magic, ring(360)), M_random, atol=1e-9)
M_mix = (bond_dyad(0.0, ring(12)) + 2 * bond_dyad(np.pi / 2, ring(12))) / 3
assert np.isclose(ratio_from_dyad(M_mix, I), R_iso, rtol=1e-10)
# general distribution of tilts: only the mean of cos^2 enters
some_tilts = rad(np.array([10.0, 25.0, 40.0, 75.0]))
M_some = sum(bond_dyad(t, ring(12)) for t in some_tilts) / 4
c = np.mean(np.cos(some_tilts) ** 2)
assert np.isclose(ratio_from_dyad(M_some, I),
                  I[0] / I[1] + 2 * I[2] / I[1] * c / (1 - c), rtol=1e-10)


# ---------- tests: sensitivity ----------
def slope_formula(t):
    return -I[1] * np.sin(t) ** 2 * np.tan(t) / (4 * I[2])


for R in (R_meas, R_iso):
    h = 1e-4
    fd = (tilt_by_search(R + h) - tilt_by_search(R - h)) / (2 * h)
    assert np.isclose(fd, slope_formula(tilt_by_search(R)), rtol=1e-5)

# ---------- tests: fields and full film optics ----------
F = surface_fields(n_si, angle, eps_layer)
F_air = surface_fields(n_si, angle, 1.0)
assert np.all(abs(F - I) < 0.005)               # supplied values are rounded
for t in (rad(20), tilt, magic, rad(75)):
    for a in (rad(30), angle, rad(60)):
        for e in (1.0, 1.5, 2.0):
            Ap, As = film_losses(t, 1e-3, n_si, a, e, k0d)
            # residual: finite thickness, of order k0*d times a few
            assert np.isclose(Ap / As, ratio_formula(
                t, surface_fields(n_si, a, e)), rtol=3e-3)

# ---------- ideal dihydride on Si(100) ----------
b1 = np.array([1, 1, 1]) / np.sqrt(3)
b2 = np.array([-1, -1, 1]) / np.sqrt(3)
bond_tilt = np.arccos(b1[2])


def spin(v):                                    # average over azimuth
    M = np.zeros((3, 3))
    for f in ring(12):
        Q = np.array([[np.cos(f), -np.sin(f), 0],
                      [np.sin(f), np.cos(f), 0], [0, 0, 1]])
        M += np.outer(Q @ v, Q @ v) / 12
    return M


M_sym, M_anti = spin((b1 + b2) / np.sqrt(2)), spin((b1 - b2) / np.sqrt(2))
R_anti = ratio_from_dyad(M_anti, I)
assert M_sym[1, 1] < 1e-14 and np.isclose(R_anti, I[0] / I[1])
R_sum = ratio_from_dyad(M_sym + M_anti, I)
assert np.isclose(R_sum, R_iso)

# ---------- size of neglected effects ----------
leak = 0.01
R_true = brentq(lambda R: ((1 - leak) * R + leak)
                / ((1 - leak) + leak * R) - R_meas, 1, 10)
tilt_leak = tilt_formula(R_true, I)
tilt_mix = brentq(lambda t: ratio_from_dyad(
    0.8 * bond_dyad(t, ring(12)) + 0.2 * M_random, I) - R_meas,
    rad(2), rad(89))
x_dom = bond_dyad(tilt, np.array([0, np.pi]))
y_dom = bond_dyad(tilt, np.array([np.pi / 2, -np.pi / 2]))
R_dom = ratio_from_dyad(0.6 * x_dom + 0.4 * y_dom, I)
strong = 0.5
Ap, As = film_losses(tilt, strong, n_si, angle, eps_layer, k0d)
tilt_strong = tilt_formula(Ap / As, F)

# ---------- output ----------
print(f"Silicon index {n_si}, internal angle {deg(angle):.0f} deg")
print(f"Wavenumber {wavenumber:.0f} cm^-1, wavelength {wavelength:.0f} nm")
print(f"Layer: thickness {thickness} nm, permittivity {eps_layer}")
print(f"Supplied Ix, Iy, Iz: {I[0]}, {I[1]}, {I[2]}")
print("Fresnel Ix, Iy, Iz in layer:", *[f"{v:.4f}" for v in F])
print(f"Fresnel Iz on air side: {F_air[2]:.4f}")
print(f"Measured R: {R_meas} +/- {R_err}")
print(f"Ix/Iy (lower limit of R): {I[0] / I[1]:.4f}")
print(f"Iz/Iy: {I[2] / I[1]:.4f}")
print(f"R*Iy - Ix: {R_meas * I[1] - I[0]:.4f}")
print(f"tan^2 tilt: {np.tan(tilt) ** 2:.4f}")
print(f"cos^2 tilt: {np.cos(tilt) ** 2:.4f}")
print(f"Tilt: {deg(tilt):.2f} deg = {tilt:.4f} rad")
print(f"Slope dt/dR at this tilt: {deg(slope_formula(tilt)):.2f} deg")
print(f"Tilt at R = {R_meas + R_err:.1f}: "
      f"{deg(tilt_formula(R_meas + R_err, I)):.2f} deg")
print(f"Tilt at R = {R_meas - R_err:.1f}: "
      f"{deg(tilt_formula(R_meas - R_err, I)):.2f} deg")
print(f"R_iso: {R_iso:.4f}")
print(f"Magic tilt: {deg(magic):.2f} deg")
print(f"Slope dt/dR at magic tilt: {deg(slope_formula(magic)):.2f} deg")
print(f"Tilt at R_iso + {R_err}: {deg(tilt_formula(R_iso + R_err, I)):.2f} deg")
print(f"Tilt at R_iso - {R_err}: {deg(tilt_formula(R_iso - R_err, I)):.2f} deg")
print(f"Ideal dihydride bond tilt: {deg(bond_tilt):.2f} deg")
print(f"Dihydride R, both bands summed: {R_sum:.4f}")
print(f"Dihydride R, antisymmetric band: {R_anti:.4f}")
print("Neglected effects (Fresnel fields for the next 5 lines):")
for e in (1.0, 1.5, 2.0):
    G = surface_fields(n_si, angle, e)
    print(f" permittivity {e}: Iz {G[2]:.3f}, tilt "
          f"{deg(tilt_formula(R_meas, G)):.2f} deg, R_iso {iso_formula(G):.3f}")
for a in (43.0, 47.0):
    G = surface_fields(n_si, rad(a), eps_layer)
    print(f" internal angle {a:.0f} deg: tilt "
          f"{deg(tilt_formula(R_meas, G)):.2f} deg, R_iso {iso_formula(G):.3f}")
print(f"Polarizer leak {100 * leak:.0f} %: true R {R_true:.3f}, "
      f"tilt {deg(tilt_leak):.2f} deg")
print(f"20 % random bonds: tilt of the rest {deg(tilt_mix):.2f} deg")
print(f"60:40 domains (x:y), true tilt {deg(tilt):.2f} deg: R {R_dom:.3f}")
print(f" apparent tilt {deg(tilt_formula(R_dom, I)):.2f} deg")
print(f"Strong absorption, at the resonance frequency, summed Im(eps) {strong}: R {Ap / As:.3f}")
print(f" apparent tilt {deg(tilt_strong):.2f} deg")
print(f" s and p loss per reflection: {As:.2e}, {Ap:.2e}")
print("verified")
```

Printed output:

```
Silicon index 3.42, internal angle 45 deg
Wavenumber 2080 cm^-1, wavelength 4808 nm
Layer: thickness 0.15 nm, permittivity 1.5
Supplied Ix, Iy, Iz: 1.98, 2.19, 1.06
Fresnel Ix, Iy, Iz in layer: 1.9825 2.1870 1.0629
Fresnel Iz on air side: 2.3914
Measured R: 3.0 +/- 0.1
Ix/Iy (lower limit of R): 0.9041
Iz/Iy: 0.4840
R*Iy - Ix: 4.5900
tan^2 tilt: 0.4619
cos^2 tilt: 0.6841
Tilt: 34.20 deg = 0.5969 rad
Slope dt/dR at this tilt: -6.35 deg
Tilt at R = 3.1: 33.58 deg
Tilt at R = 2.9: 34.85 deg
R_iso: 1.3881
Magic tilt: 54.74 deg
Slope dt/dR at magic tilt: -27.90 deg
Tilt at R_iso + 0.1: 52.16 deg
Tilt at R_iso - 0.1: 57.80 deg
Ideal dihydride bond tilt: 54.74 deg
Dihydride R, both bands summed: 1.3881
Dihydride R, antisymmetric band: 0.9041
Neglected effects (Fresnel fields for the next 5 lines):
 permittivity 1.0: Iz 2.391, tilt 45.63 deg, R_iso 2.000
 permittivity 1.5: Iz 1.063, tilt 34.27 deg, R_iso 1.393
 permittivity 2.0: Iz 0.598, tilt 27.07 deg, R_iso 1.180
 internal angle 43 deg: tilt 34.45 deg, R_iso 1.398
 internal angle 47 deg: tilt 34.12 deg, R_iso 1.388
Polarizer leak 1 %: true R 3.083, tilt 33.68 deg
20 % random bonds: tilt of the rest 28.54 deg
60:40 domains (x:y), true tilt 34.20 deg: R 3.976
 apparent tilt 29.31 deg
Strong absorption, at the resonance frequency, summed Im(eps) 0.5: R 2.908
 apparent tilt 34.87 deg
 s and p loss per reflection: 1.40e-05, 4.07e-05
verified
```
